# Indium content of InGaAs lattice-matched to InP: test program

```python
# Result under test: In(x)Ga(1-x)As has the lattice constant of InP at
#   x = (a_InP - a_GaAs) / (a_InAs - a_GaAs), about 0.53,
# if the lattice constant is linear in x (Vegard's law).
# x = indium fraction of the group-III sites; a = cubic lattice constant (nm);
# misfit = (a_film - a_InP) / a_InP for the unstrained film.
# Independent road: a periodic zincblende crystal with Keating springs, in which
# all atoms and the cubic cell size are relaxed without using the linear law.
import itertools
import numpy as np
from scipy.optimize import minimize

A_GAAS, A_INAS, A_INP = 0.56533, 0.60583, 0.58687


def matched_fraction(a_gaas, a_inas, a_inp):
    return (a_inp - a_gaas) / (a_inas - a_gaas)


# ---------- Zincblende supercell, coordinates in quarters of the cell edge ----------
CELLS = 3
PERIOD = 4 * CELLS
FCC = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
cations = np.array([4 * np.array(c) + f
                    for c in itertools.product(range(CELLS), repeat=3) for f in FCC])
N_CAT = len(cations)
anion_index = {tuple((c + 1) % PERIOD): i for i, c in enumerate(cations)}
anion_of = np.array([[anion_index[tuple((c + b) % PERIOD)] for b in BONDS]
                     for c in cations])
cation_of = np.empty_like(anion_of)
for t in range(4):
    cation_of[anion_of[:, t], t] = np.arange(N_CAT)
DIRECTION = np.arange(4)
OFF_DIAGONAL = 1.0 - np.eye(4)


def angle_terms(vectors, lengths, bending):
    """Keating bond-bending energy and its gradient for four bonds per atom."""
    product = lengths[:, :, None] * lengths[:, None, :]
    stiffness = 0.5 * (bending[:, :, None] + bending[:, None, :])
    coefficient = OFF_DIAGONAL * 3 * stiffness / (8 * product)
    deviation = vectors @ vectors.transpose(0, 2, 1) + product / 3
    energy = 0.5 * np.sum(coefficient * deviation**2)
    return energy, 2 * (coefficient * deviation) @ vectors


def make_energy(is_indium, a_ga, a_in, springs):
    """Energy function of displacements and cell size; lengths in angstrom."""
    (alpha_ga, beta_ga), (alpha_in, beta_in) = springs
    a_start = 5 * (a_ga + a_in)
    ideal = BONDS * a_start / 4
    site_length = np.where(is_indium, a_in, a_ga) * 10 * np.sqrt(3) / 4
    length = np.repeat(site_length[:, None], 4, axis=1)
    alpha = np.repeat(np.where(is_indium, alpha_in, alpha_ga)[:, None], 4, axis=1)
    beta = np.repeat(np.where(is_indium, beta_in, beta_ga)[:, None], 4, axis=1)
    cell_scale = 1 / (a_start * np.sqrt(3) / 4 * np.sqrt(2 * N_CAT))

    def energy(variables):
        u_cat, u_an = variables[:-1].reshape(2, N_CAT, 3)
        stretch = 1 + variables[-1] * cell_scale
        unscaled = ideal[None] + u_an[anion_of] - u_cat[:, None, :]
        v = stretch * unscaled
        excess = np.sum(v**2, axis=2) - length**2
        k = 3 * alpha / (8 * length**2)
        total = np.sum(k * excess**2)
        grad_v = 4 * (k * excess)[:, :, None] * v
        e_cat, g_cat = angle_terms(v, length, beta)
        pick = (cation_of, DIRECTION[None, :])
        e_an, g_an = angle_terms(v[pick], length[pick], beta[pick])
        total += e_cat + e_an
        grad_v += g_cat
        grad_v[pick] += g_an
        grad_u_an = np.zeros((N_CAT, 3))
        for t in range(4):
            grad_u_an[anion_of[:, t]] += stretch * grad_v[:, t]
        grad_u_cat = -stretch * grad_v.sum(axis=1)
        grad_cell = np.sum(grad_v * unscaled) * cell_scale
        return total, np.concatenate([grad_u_cat.ravel(), grad_u_an.ravel(),
                                      [grad_cell]])

    return energy, a_start, cell_scale


def relaxed_lattice(is_indium, a_ga, a_in, springs):
    energy, a_start, cell_scale = make_energy(is_indium, a_ga, a_in, springs)
    fit = minimize(energy, np.zeros(6 * N_CAT + 1), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=3000, maxfun=5000, ftol=1e-15, gtol=1e-6))
    assert np.max(np.abs(energy(fit.x)[1])) < 1e-3, "relaxation not converged"
    return a_start * (1 + fit.x[-1] * cell_scale) / 10


rng = np.random.default_rng(7)


def random_sites(count):
    sites = np.zeros(N_CAT, dtype=bool)
    sites[rng.permutation(N_CAT)[:count]] = True
    return sites


# Rough typical Keating constants (stretching, bending) in N/m
ROUGH_SPRINGS = ((41.0, 9.0), (35.0, 5.5))
EQUAL_SPRINGS = ((38.0, 7.25), (38.0, 7.25))

# Gradient of the spring energy against a central difference
test_energy, _, _ = make_energy(random_sites(57), A_GAAS, A_INAS, ROUGH_SPRINGS)
point = 0.05 * rng.standard_normal(6 * N_CAT + 1)
direction = rng.standard_normal(6 * N_CAT + 1)
step = 1e-5
numeric = (test_energy(point + step * direction)[0]
           - test_energy(point - step * direction)[0]) / (2 * step)
analytic = test_energy(point)[1] @ direction
gradient_size = np.linalg.norm(test_energy(point)[1]) * np.linalg.norm(direction)
assert abs(numeric - analytic) < 1e-6 * gradient_size

# The pure crystal must relax to its own lattice constant
pure = relaxed_lattice(np.ones(N_CAT, dtype=bool), A_GAAS, A_INAS, ROUGH_SPRINGS)
assert abs(pure - A_INAS) < 1e-6

# First-order argument: small size difference, equal springs, two arrangements
layered = (cations[:, 2] // 2) % 2 == 0
small_difference = 0.1 * (A_INAS - A_GAAS)


def small_deviation(sites):
    a = relaxed_lattice(sites, A_GAAS, A_GAAS + small_difference, EQUAL_SPRINGS)
    return (a - A_GAAS) / small_difference - sites.mean()


dev_random = small_deviation(random_sites(N_CAT // 2))
dev_layered = small_deviation(layered)
# The lattice constant departs from the linear law at second order in the size
# difference (0.7 per cent here); divided by that difference, as a deviation in x,
# the departure is first order
assert abs(dev_random) < 0.005 and abs(dev_layered) < 0.005


def spring_matched_fraction(springs):
    """Composition whose relaxed lattice constant equals that of InP."""
    counts = [51, 57, 63, 69]
    lattice = [np.mean([relaxed_lattice(random_sites(c), A_GAAS, A_INAS, springs)
                        for _ in range(2)]) for c in counts]
    slope, offset = np.polyfit(np.array(counts) / N_CAT, lattice, 1)
    return (A_INP - offset) / slope


x = matched_fraction(A_GAAS, A_INAS, A_INP)
x_equal = spring_matched_fraction(EQUAL_SPRINGS)
x_rough = spring_matched_fraction(ROUGH_SPRINGS)
# Second-order terms in the 7 per cent size difference shift x by 0.01 to 0.02;
# unequal stiffness can add a similar amount
assert abs(x_equal - x) < 0.03
assert abs(x_rough - x) < 0.05
assert abs(x - 0.53) < 0.005

# ---------- Rounding of the three inputs ----------
HALF_DIGIT = 0.000005
corner_error = max(abs(matched_fraction(A_GAAS + i * HALF_DIGIT,
                                        A_INAS + j * HALF_DIGIT,
                                        A_INP + k * HALF_DIGIT) - x)
                   for i, j, k in itertools.product((-1, 1), repeat=3))
rounding_bound = 2 * HALF_DIGIT / (A_INAS - A_GAAS)
assert abs(corner_error / rounding_bound - 1) < 0.01


# ---------- Misfits and other sizes ----------
def misfit(fraction):
    return ((1 - fraction) * A_GAAS + fraction * A_INAS) / A_INP - 1


f_gaas, f_inas = misfit(0.0), misfit(1.0)
assert abs(abs(f_gaas) / (abs(f_gaas) + abs(f_inas)) - x) < 1e-12
misfit_per_hundredth = misfit(x + 0.01) - misfit(x)
x_volume = matched_fraction(A_GAAS**3, A_INAS**3, A_INP**3)

MASS_IN, MASS_GA, MASS_AS = 114.818, 69.723, 74.922
mass_share = x * MASS_IN / (x * MASS_IN + (1 - x) * MASS_GA + MASS_AS)

# Rough linear thermal expansion coefficients in 1/K
EXP_GAAS, EXP_INAS, EXP_INP = 5.7e-6, 4.5e-6, 4.6e-6
T_ROOM, T_GROWTH = 300.0, 920.0
rise = T_GROWTH - T_ROOM
hot_gaas = A_GAAS * (1 + EXP_GAAS * rise)
hot_inas = A_INAS * (1 + EXP_INAS * rise)
hot_inp = A_INP * (1 + EXP_INP * rise)
x_hot = matched_fraction(hot_gaas, hot_inas, hot_inp)
hot_misfit = ((1 - x) * hot_gaas + x * hot_inas) / hot_inp - 1
assert abs(x_hot - x) < 0.01

print(f"Lattice constant GaAs: {A_GAAS:.5f} nm")
print(f"Lattice constant InAs: {A_INAS:.5f} nm")
print(f"Lattice constant InP: {A_INP:.5f} nm")
print(f"InP minus GaAs: {A_INP - A_GAAS:.5f} nm")
print(f"InAs minus GaAs: {A_INAS - A_GAAS:.5f} nm")
print(f"Matched indium fraction x: {x:.4f}")
print(f"Indium share of group-III atoms: {100 * x:.1f} %")
print(f"Indium share of all atoms: {50 * x:.1f} %")
print(f"Atomic masses In, Ga, As: {MASS_IN}, {MASS_GA}, {MASS_AS} u")
print(f"Indium share by mass: {100 * mass_share:.1f} %")
print(f"Misfit of GaAs on InP: {100 * f_gaas:.2f} %")
print(f"Misfit of InAs on InP: {100 * f_inas:.2f} %")
print(f"Lattice constant at x = 0.53: {A_INP * (1 + misfit(0.53)):.5f} nm")
print(f"Misfit at x = 0.53: {100 * misfit(0.53):.4f} %")
print(f"Misfit change for 0.01 more In: {100 * misfit_per_hundredth:.4f} %")
print(f"Rounding half-digit of inputs: {HALF_DIGIT:.6f} nm")
print(f"Largest rounding error of x, all corners: {corner_error:.5f}")
print(f"Largest rounding error of x, formula: {rounding_bound:.5f}")
print(f"Matched x if cell volumes are averaged: {x_volume:.4f}")
print(f"Atoms in spring model: {2 * N_CAT}")
print(f"Small size difference in spring test: {small_difference:.5f} nm")
print(f"Deviation from linear law in x, random: {dev_random:+.5f}")
print(f"Deviation from linear law in x, layered: {dev_layered:+.5f}")
print(f"Equal springs, stretch and bend: {EQUAL_SPRINGS[0]} N/m")
print(f"Rough GaAs springs, stretch and bend: {ROUGH_SPRINGS[0]} N/m")
print(f"Rough InAs springs, stretch and bend: {ROUGH_SPRINGS[1]} N/m")
print(f"Matched x, spring model, equal springs: {x_equal:.3f}")
print(f"Matched x, spring model, rough springs: {x_rough:.3f}")
print(f"Room and growth temperature: {T_ROOM:.0f}, {T_GROWTH:.0f} K")
print(f"Rough expansion GaAs, InAs, InP: {EXP_GAAS:.1e}, {EXP_INAS:.1e}, "
      f"{EXP_INP:.1e} 1/K")
print(f"Misfit at growth if matched at 300 K: {100 * hot_misfit:.4f} %")
print(f"Matched x at growth temperature: {x_hot:.4f}")
print("success")
```

Output:

```
Lattice constant GaAs: 0.56533 nm
Lattice constant InAs: 0.60583 nm
Lattice constant InP: 0.58687 nm
InP minus GaAs: 0.02154 nm
InAs minus GaAs: 0.04050 nm
Matched indium fraction x: 0.5319
Indium share of group-III atoms: 53.2 %
Indium share of all atoms: 26.6 %
Atomic masses In, Ga, As: 114.818, 69.723, 74.922 u
Indium share by mass: 36.2 %
Misfit of GaAs on InP: -3.67 %
Misfit of InAs on InP: 3.23 %
Lattice constant at x = 0.53: 0.58679 nm
Misfit at x = 0.53: -0.0128 %
Misfit change for 0.01 more In: 0.0690 %
Rounding half-digit of inputs: 0.000005 nm
Largest rounding error of x, all corners: 0.00025
Largest rounding error of x, formula: 0.00025
Matched x if cell volumes are averaged: 0.5146
Atoms in spring model: 216
Small size difference in spring test: 0.00405 nm
Deviation from linear law in x, random: -0.00163
Deviation from linear law in x, layered: -0.00145
Equal springs, stretch and bend: (38.0, 7.25) N/m
Rough GaAs springs, stretch and bend: (41.0, 9.0) N/m
Rough InAs springs, stretch and bend: (35.0, 5.5) N/m
Matched x, spring model, equal springs: 0.547
Matched x, spring model, rough springs: 0.561
Room and growth temperature: 300, 920 K
Rough expansion GaAs, InAs, InP: 5.7e-06, 4.5e-06, 4.6e-06 1/K
Misfit at growth if matched at 300 K: 0.0273 %
Matched x at growth temperature: 0.5279
success
```
